Where the conduction g factor of AlGaAs changes sign

**Question**

I am trying to find the aluminium fraction x at which the conduction-electron g factor of Al(x)Ga(1−x)As passes through zero. I know that g = −0.44 in GaAs, and I have been told that the answer is near x = 0.1.

My parameters are rough typical low-temperature values. For GaAs and AlAs in that order, the direct gap is E_g = 1.52 and 3.10 eV, the valence spin-orbit splitting is Δ = 0.34 and 0.28 eV, and the Kane energy is E_P = 29 and 21 eV. The gap has a bowing of b = 0.20 eV.

The Roth formula gives me −0.32 for GaAs instead of −0.44. I repaired this with a constant "for remote bands", computed g for AlAs with the same constant, and drew a straight line between the two g values. The line crosses zero at x = 0.23, which is far from 0.1. Is the constant to blame, or the line? I would also like to see where the minus sign in the Roth formula comes from, because I lose it whenever I try to derive it.

**Answer**

The line is to blame for most of the error. The constant is an approximation too, but by the estimates below it moves the crossing by about 0.02 or less, against 0.12 for the line. I start with the sign, since the derivation also shows what should be interpolated.

**The Hamiltonian near the band edge**

I use atomic units for the algebra. The electron has charge −1, so its kinetic momentum is π = p + A. For a field B along z,

[π_x, π_y] = [p_x, A_y] + [A_x, p_y] = −i ∂A_y/∂x + i ∂A_x/∂y = −iB.

The Bohr magneton is 1/2, so a spin with g factor g has the Zeeman energy

g μ_B B σ_z/2 = g B σ_z/4.

The conduction edge is an s-like state S at energy E_g. The valence edge consists of three p-like states X, Y, Z with spin. With the zero of energy at the heavy-hole edge, the valence block is

H_v = −Δ/3 + (Δ/3) L·σ.

Since L·σ equals 1 for j = 3/2 and −2 for j = 1/2, the two levels lie at 0 and −Δ, as they should.

For real functions S and X the matrix element of p_x = −i∂/∂x is imaginary. Write it as −iP, with the same P for y and z. Let F be the two-component conduction envelope and f_α the valence envelopes, α = x, y, z. Then

(E_g + π²/2 + g₀Bσ_z/4) F − iP Σ_α π_α f_α = E F,

iP π_α F + Σ_β (H_v)_αβ f_β = E f_α,

where g₀ = 2.0023 is the free-electron value. The second line omits the kinetic and Zeeman energies of the valence components. For a slow electron f is of order √B, and those energies are of order B, so they change the conduction energy in order B² and do not affect g in a weak field.

**Eliminating the valence states**

The second equation gives

f_α = iP Σ_β [(E − H_v)⁻¹]_αβ π_β F.

Put this into the first equation. The prefactor is (−iP)(iP) = P², so the conduction electron acquires the extra term

W = P² Σ_αβ π_α [(E − H_v)⁻¹]_αβ π_β.

The order of the two π factors must be kept, because the g shift comes from their failure to commute. To leading order in B we may set E = E_g, since W already contains two factors of π.

The projectors on the two valence levels are

Π_3/2 = (2 + L·σ)/3,  Π_1/2 = (1 − L·σ)/3.

Inserting L·σ = 1 and −2 gives 1 and 0 for the first, 0 and 1 for the second. Therefore

(E_g − H_v)⁻¹ = Π_3/2/E_g + Π_1/2/(E_g+Δ)

= (1/3)[2/E_g + 1/(E_g+Δ)] + (1/3)[1/E_g − 1/(E_g+Δ)] L·σ.

The first bracket is a plain number. It multiplies P²π² and changes the mass. Adding it to π²/2 and using E_P = 2P²,

1/m = 1 + (E_P/3)[2/E_g + 1/(E_g+Δ)].

The second bracket contains the spin. For p states (L_γ)_αβ = −i ε_γαβ, so

Σ π_α (L·σ)_αβ π_β = −i Σ ε_γαβ σ_γ π_α π_β = −i σ·(π×π).

For ordinary vectors π×π would vanish. Here its z component is [π_x, π_y] = −iB, and

−i · (−iB) σ_z = i² B σ_z = −B σ_z.

This is the minus sign you were losing: one factor −i comes from the angular momentum matrices and the other from the commutator. With

1/E_g − 1/(E_g+Δ) = Δ/[E_g(E_g+Δ)],

the spin part of W is

−(P²/3) Δ/[E_g(E_g+Δ)] B σ_z.

Set this equal to (shift of g) × Bσ_z/4 and multiply by 4. The shift is −4P²Δ/[3E_g(E_g+Δ)], or, with 2P² = E_P,

g = g₀ − R,  R = 2E_PΔ/[3E_g(E_g+Δ)].

Two limits show what R means. For Δ = 0 it vanishes: the orbital motion then has no way to act on the spin. For Δ much larger than E_g it tends to 2E_P/(3E_g), because the split-off level is too far away to cancel the contribution of the upper valence level. GaAs lies nearer the first limit. The two valence levels largely cancel in R, while they add in the mass.

I compared this formula with a direct diagonalization of the eight-band Hamiltonian in a field, reading g from the spin splitting of the lowest conduction Landau level and extrapolating to zero field from 0.1 and 0.05 T. For GaAs, x = 0.2, AlAs, and an artificial case with E_g = 1.0, Δ = 0.8 and E_P = 25 eV, the largest difference in g was 4×10⁻⁷. With Δ = 0 the diagonalization returned 2.0023. This tests the elimination, not the material parameters.

**Fixing the constant**

For GaAs,

R(0) = 2 × 29 × 0.34/(3 × 1.52 × 1.86) = 2.325,

so the two-band-edge result is 2.002 − 2.325 = −0.323, as you found. The missing part comes from bands outside the model. Call it δ and choose it so that g(0) = −0.44:

δ = −0.44 − 2.0023 + 2.3250 = −0.117.

This δ also absorbs any error in the chosen E_P, so its value should not be read as a measured property of the remote bands.

Now keep δ constant and let the other parameters depend on x:

g(x) = g₀ − R(x) + δ = −0.44 + R(0) − R(x).

Both g₀ and δ have dropped out. The crossing x₀ is where R has fallen by 0.44:

R(x₀) = R(0) − 0.44 = 1.885.

Once GaAs has been calibrated, the crossing therefore depends on how fast R falls with x.

**What to interpolate**

The smooth inputs are the band parameters. Take Δ and E_P linear in x, and

E_g(x) = 1.52(1−x) + 3.10x − 0.20x(1−x) eV.

The quantity R is a quotient with two growing factors below and two shrinking factors above. Its logarithm separates them:

ln R = ln E_P + ln Δ − ln E_g − ln(E_g+Δ) + constant.

Define κ = −d ln R/dx at x = 0. The slopes there are −8 eV for E_P, −0.06 eV for Δ, and 3.10 − 1.52 − 0.20 = 1.38 eV for E_g, hence 1.32 eV for E_g+Δ. So

κ = 8/29 + 0.06/0.34 + 1.38/1.52 + 1.32/1.86

= 0.276 + 0.176 + 0.908 + 0.710 = 2.07.

The two gap denominators supply 1.62 of this, about 78 per cent. In this model the sign change is mainly an effect of the widening gap.

All four terms stay positive for larger x: E_P and Δ keep falling, and the gap slope 1.38 + 0.40x eV keeps rising. So R falls steadily, and g can cross zero once at most.

**Finding the crossing**

The initial slope of g is κR(0) = 4.81 per unit x. A straight line from the GaAs end with this slope gives

x₀ ≈ 0.44/4.81 = 0.091.

It is better to assume that R falls exponentially at the rate κ:

x₀ ≈ (1/κ) ln(2.325/1.885) = 0.101.

The full expression gives these values:

x = 0.00: R = 2.325, g = −0.440
x = 0.05: R = 2.098, g = −0.213
x = 0.10: R = 1.897, g = −0.012
x = 0.15: R = 1.718, g = +0.167
x = 0.20: R = 1.558, g = +0.327

Near the root the slope is 3.77, so from x = 0.10 one has to go further by 0.012/3.77 = 0.003. The result is

**x₀ = 0.103 for these parameters.**

As a check, at this composition E_g = 1.6645 eV, Δ = 0.3338 eV and E_P = 28.175 eV, so

R = 2 × 28.175 × 0.3338/(3 × 1.6645 × 1.9983) = 1.885,

as required. The eight-band diagonalization, with δ added to the Zeeman term of the S state, crosses zero at the same x₀ to the four decimals printed.

Both estimates are a little low, for related reasons. The slope of g falls from 4.81 to 3.77 on the way, so the initial tangent reaches zero too early. The logarithmic rate falls less, from 2.07 to 3.77/1.885 = 2.00, which is why the exponential estimate is closer.

Your own construction uses the far end of the range. With constant δ the model gives g = 1.51 for AlAs, and the line from −0.44 to 1.51 has the slope 1.95. It crosses zero at 0.44/1.95 = 0.226. The true curve of the model starts with a slope about two and a half times larger and flattens later. A straight line between the end compounds misses this curvature.

**How far to trust the third digit**

Not at all, as a statement about the material. The following variations change one thing at a time. Unless stated otherwise, g(0) = −0.44 is kept by readjusting δ.

*Kane energy.* If E_P is scaled by a factor s at both ends, R is scaled by s, and the condition becomes

R(0) − R(x₀) = 0.44/s,

with R the unscaled function. A larger E_P therefore moves the crossing down. For s = 0.9 and 1.1 the roots are 0.116 and 0.093. If δ is left out altogether, the same two changes give 0.021 and 0.121. The calibration reduces the spread from 0.10 to 0.024, and this is the main service of the constant.

*Bowing.* With b = 0 and 0.4 eV the roots are 0.094 and 0.114. More bowing means a slower initial rise of the gap and a later crossing.

*Constancy of δ.* Suppose that all of δ comes from the next higher p-like levels, at a distance D above the conduction edge. A pair of levels with a small splitting Δ′ contributes in proportion to 1/D − 1/(D+Δ′) ≈ Δ′/D². Take D = 3.0 − 1.5x eV as a rough guess, and keep the coupling and Δ′ fixed. The correction then grows in magnitude with x, and the root moves from 0.103 to 0.107. Over this short range a constant is adequate by that estimate. At the AlAs end I would not rely on it.

*Other inputs.* The calibration value matters as much: with g(0) = −0.484, a value also reported for the band edge of GaAs, the root is 0.115. A bowing of Δ of +0.07 or −0.07 eV gives 0.096 or 0.112.

A sensible reading of the model is x₀ ≈ 0.10, with an uncertainty of about 0.01 from each of E_P, the gap bowing, g(0) and the bowing of Δ. There is also a sign that the model rises too fast. At x = 0.3 it gives g = 0.60, while the value usually quoted for that alloy is near 0.4. If a term linear in x is added to remove this excess, the root moves to about 0.126.

**When the electron is not at the band edge**

We set E = E_g in W. An electron with extra energy has larger denominators, hence a smaller R and a more positive g. The eight-band calculation, with composition held at x₀ and δ held constant, gives the size of the effect.

In a field of 5 T, the lowest Landau level has g = +0.014 instead of zero. Dividing by the slope 3.77 gives an equivalent shift of the crossing of about −0.004.

At a density of 10¹⁷ cm⁻³ the Fermi wave number is 0.144 nm⁻¹. An electron moving along the field with this wave number has 13 meV of kinetic energy and g = +0.039, equivalent to a shift of about −0.010 in x.

In a box 10 nm wide with hard walls, the lowest wave number is π/(10 nm) = 0.314 nm⁻¹. With this motion along the field the energy is 62 meV and g = +0.17. The equivalent shift is about −0.05, nearly half of x₀ itself. To first order the denominators reduce R by

1.885 × (1/1.6645 + 1/1.9983) × 0.062 ≈ 0.13,

which is most of the 0.17. I have not analysed the rest.

**Comparison with real AlGaAs**

The gaps and splittings above are typical of the real alloy at low temperature. The model mass of GaAs, 0.053, is not: the real value is roughly 0.067, because remote bands also affect the mass and no correction for that was included. The kinetic energies just quoted are therefore too large by roughly a quarter. It does not follow that the g shifts are too large as well. Remote bands also change the kinetic and Zeeman energies of the valence states, which affect the g shift of a moving electron in the same order, k². The heavier mass and these valence terms can act in opposite directions, and neither correction is included here. The g shifts above should therefore be read as orders of magnitude for the real alloy.

For bulk, lightly doped, cold material, a crossing between about x = 0.10 and 0.13 is the right region. The result assumes a slow electron in a uniform alloy. In a quantum well this assumption fails, and confinement can move the required composition by several hundredths, as the 10 nm box shows. A real well also lets the electron penetrate the barriers and makes g depend on the field direction, and neither effect is included here. A design rule such as "use 10 per cent aluminium for g = 0" thus applies only roughly, to bulk layers under the stated conditions, and not to a well of arbitrary width.

The composition must also be well controlled. With the slope 3.77, an error of 0.01 in x leaves |g| ≈ 0.04.

The higher conduction valleys are no concern at this composition. With rough X gaps of 1.98 and 2.24 eV for GaAs and AlAs, the X valley lies 0.34 eV above the Γ edge. The L valley, which the program does not treat, is nearer, at roughly 0.2 eV. Both distances are large compared with the thermal energy of 0.026 eV at 300 K.

Temperature is a different matter. The gap shrinks by roughly 0.1 eV between low temperature and 300 K. If that whole change is put into R, with δ kept at its low-temperature value, the formula gives g = −0.75 for GaAs and a crossing at 0.158. The observed g of GaAs moves the other way on warming and becomes less negative. So this use of the formula fails even in sign, and 0.158 is not a room-temperature prediction. Part of the reason is that the observed g is an average over moving electrons. In this model a Boltzmann average at 300 K raises g of GaAs by roughly 0.15 to 0.18, which with the full gap shift still leaves about −0.57. For work at 300 K, the thermal motion, the calibration and the way the parameters vary with temperature all have to be reconsidered.

The numerical output below lists the values used here.

Numbers as computed

```
gap GaAs, AlAs: 1.52, 3.10 eV; bowing 0.20 eV
spin-orbit GaAs, AlAs: 0.34, 0.28 eV
Kane energy GaAs, AlAs: 29.0, 21.0 eV
free-electron g: 2.0023; input g of GaAs: -0.44
Roth term R(0): 2.3250
g of GaAs without remote bands: -0.3227
remote correction: -0.1173
conduction mass of GaAs in model: 0.0529 m_e
largest error of Roth formula, 4 cases: 3.7e-07
eight-band g without spin-orbit: 2.0023
part of kappa from EP: 0.2759
part of kappa from SO: 0.1765
part of kappa from gap: 0.9079
part of kappa from gap+SO: 0.7097
kappa: 2.0699; initial slope dg/dx: 4.813
x0, straight-line estimate: 0.0914
x0, exponential estimate: 0.1014
x, gap (eV), SO (eV), EP (eV), R, g:
  0.00 1.5200 0.3400 29.00 2.3250 -0.4400
  0.05 1.5895 0.3370 28.60 2.0983 -0.2133
  0.10 1.6600 0.3340 28.20 1.8970 -0.0120
  0.15 1.7315 0.3310 27.80 1.7178 +0.1673
  0.20 1.8040 0.3280 27.40 1.5578 +0.3272
x0, full equation: 0.1032
x0, eight-band diagonalization: 0.1032
at x0: gap 1.6645 eV, SO 0.3338 eV, EP 28.175 eV
at x0: R 1.8850, slope dg/dx 3.768
model g of AlAs: 1.511; x0 if g is made linear: 0.226
shift of g, 5 to 9 oscillator states: 1.3e-09
shift of g, extrapolation from 0.2 or 0.1 T: 6.6e-08
x0 for EP -10%, +10%, calibrated: 0.1163, 0.0927
x0 for EP -10%, +10%, no remote term: 0.0214, 0.1207
x0 for bowing 0.0, 0.4 eV: 0.0938, 0.1143
upper p levels: 3.0 eV above edge, slope -1.5 eV per x
x0 with remote term varying accordingly: 0.1068
g at x0 in 5 T: +0.0135
Fermi, 1e17 cm^-3: k 0.1436 1/nm, energy 13.25 meV, g at x0 +0.0393
10 nm box: k 0.3142 1/nm, energy 61.93 meV, g at x0 +0.1731
X valley above Gamma at x0: 0.342 eV
thermal energy at 300 K: 0.0259 eV
gap shift -0.10 eV put into formula: g GaAs -0.745, x0 0.1579
```
